# On-Site Disorder Variance and Alloy Scattering in Random SiGeSn, part 1

(Sections cited here and not found follow in the second part.)

## 1. The on-site variance of a random ternary alloy

### The physical situation

In a Ge-rich SiGeSn crystal the atoms sit on a nearly regular diamond lattice, but the species on each site is a matter of chance. A conduction electron would pass through a perfectly periodic crystal without losing its direction. In the alloy it meets a potential that changes irregularly from atom to atom. The average of that potential is periodic and does not scatter; the deviations from the average do.

In a binary alloy the strength of the deviations is measured by the familiar factor $x(1-x)$ times the square of one potential difference. With three species there are three differences, and it has to be settled how they combine, with what weights, and whether their signs matter.

### What the on-site potential means

Write the crystal potential as a sum of atomic contributions,

$$
U(\mathbf r)=\sum_{\mathbf R} v_{s(\mathbf R)}(\mathbf r-\mathbf R), \tag{1}
$$

where $\mathbf R$ runs over the $N$ atomic sites and $s(\mathbf R)$ is the species found there. Equation (1) assumes that the contribution of an atom depends on its own species and not on its neighbours. Displacements of atoms from the ideal sites, and charge that shifts according to the surroundings, are thereby left out.

Let $\psi_0$ be the band-edge state of the average crystal, normalised over the whole crystal. A state of the same valley with wave vector $\mathbf k$, counted from the valley minimum, is approximately $e^{i\mathbf k\cdot\mathbf r}\psi_0(\mathbf r)$. The matrix element of one atomic contribution between two such states is

$$
\langle \mathbf k'|v_s(\mathbf r-\mathbf R)|\mathbf k\rangle
=\int |\psi_0(\mathbf r)|^2\, v_s(\mathbf r-\mathbf R)\,e^{i\mathbf q\cdot\mathbf r}\,d^3r,
\qquad \mathbf q=\mathbf k-\mathbf k'. \tag{2}
$$

Put $\mathbf r=\mathbf R+\boldsymbol\rho$. If $\mathbf q\cdot\boldsymbol\rho$ is small over the range of $v_s$, the factor $e^{i\mathbf q\cdot\boldsymbol\rho}$ may be replaced by 1. The density $|\psi_0|^2$ has the period of the average lattice, and inversion about a bond centre exchanges the two sublattices of the diamond structure. If $v_s$ is taken as spherical, the remaining integral is then the same for every site, and

$$
\langle \mathbf k'|v_s(\mathbf r-\mathbf R)|\mathbf k\rangle=\frac{V_s}{N}\,e^{i\mathbf q\cdot\mathbf R},
\qquad
V_s\equiv N\int|\psi_0(\mathbf R+\boldsymbol\rho)|^2\,v_s(\boldsymbol\rho)\,d^3\rho . \tag{3}
$$

The factor $N$ compensates the $1/N$ in the density of an extended state, so $V_s$ is an energy that does not depend on the size of the crystal. It is the on-site potential of species $s$ as this band edge feels it. Another band edge has another $\psi_0$ and in general other values of $V_s$.

### The variance as a sum over pairs

Let a site hold species $s$ with probability $x_s$, where $s$ is Si, Ge or Sn and

$$
\sum_s x_s=1. \tag{4}
$$

For one site define the indicators $\eta_s$: $\eta_s=1$ if the site holds species $s$, and $\eta_s=0$ otherwise. Exactly one species is present, so

$$
\sum_s\eta_s=1,\qquad \eta_s\eta_t=\delta_{st}\,\eta_s,\qquad \langle\eta_s\rangle=x_s. \tag{5}
$$

The second relation says that two different indicators cannot both be 1, and that the square of 0 or 1 is the number itself. The potential on the site is

$$
V=\sum_s\eta_sV_s. \tag{6}
$$

Its mean follows from the last relation in (5):

$$
\bar V\equiv\langle V\rangle=\sum_s x_sV_s. \tag{7}
$$

For the mean square, multiply (6) by itself and use the second relation:

$$
\langle V^2\rangle=\sum_{s,t}\langle\eta_s\eta_t\rangle V_sV_t
=\sum_{s,t}\delta_{st}\,x_s V_sV_t=\sum_s x_sV_s^2. \tag{8}
$$

The variance $\sigma^2=\langle(V-\bar V)^2\rangle=\langle V^2\rangle-\bar V^2$ is therefore

$$
\sigma^2=\sum_s x_sV_s^2-\sum_{s,t}x_sx_tV_sV_t. \tag{9}
$$

The first term is a single sum and the second a double sum. To combine them, multiply the first by $\sum_t x_t$, which equals 1 by (4):

$$
\sum_s x_sV_s^2=\sum_{s,t}x_sx_tV_s^2
=\tfrac12\sum_{s,t}x_sx_t\,(V_s^2+V_t^2). \tag{10}
$$

The last form is the average of the double sum and the same sum with the names $s$ and $t$ exchanged. Inserting (10) in (9) gives

$$
\sigma^2=\tfrac12\sum_{s,t}x_sx_t\,(V_s^2+V_t^2-2V_sV_t)
=\tfrac12\sum_{s,t}x_sx_t\,(V_s-V_t)^2. \tag{11}
$$

Terms with $s=t$ vanish. Each pair of different species occurs twice in the double sum, once in either order, and the factor $\tfrac12$ removes the repetition:

$$
\boxed{\;\sigma^2=\sum_{s<t}x_sx_t\,(V_s-V_t)^2\;} \tag{12}
$$

For SiGeSn this reads

$$
\sigma^2=x_{\rm Si}x_{\rm Ge}(V_{\rm Si}-V_{\rm Ge})^2
+x_{\rm Ge}x_{\rm Sn}(V_{\rm Ge}-V_{\rm Sn})^2
+x_{\rm Si}x_{\rm Sn}(V_{\rm Si}-V_{\rm Sn})^2. \tag{13}
$$

No step used the number of species, so (12) holds for any number. Nor did any step use the relation between different sites: for given potentials, the variance of one site depends on the probabilities $x_s$ alone.

Equation (11) has a direct reading. Draw two atoms independently from the alloy. The probability that the first is $s$ and the second $t$ is $x_sx_t$, so the double sum is the mean square difference of the two potentials, and $\sigma^2$ is half of it. Disorder is measured by how much two randomly chosen atoms differ. A common shift of all $V_s$ drops out, as it must, because it moves the band edge without scattering.

### Signs, limits and the cross term

The three differences in (13) are not independent. They obey

$$
V_{\rm Si}-V_{\rm Sn}=(V_{\rm Si}-V_{\rm Ge})+(V_{\rm Ge}-V_{\rm Sn}), \tag{14}
$$

so two signed numbers fix all three. Three positive scattering potentials, each fitted to a separate binary alloy, need not satisfy (14) with any choice of signs.

The role of the signs shows when Ge is taken as the zero of potential. Let $U_s=V_s-V_{\rm Ge}$, so that $U_{\rm Ge}=0$. Equation (9) holds for any zero, and with this one it becomes

$$
\begin{aligned}
\sigma^2&=x_{\rm Si}U_{\rm Si}^2+x_{\rm Sn}U_{\rm Sn}^2-(x_{\rm Si}U_{\rm Si}+x_{\rm Sn}U_{\rm Sn})^2\\
&=x_{\rm Si}(1-x_{\rm Si})U_{\rm Si}^2+x_{\rm Sn}(1-x_{\rm Sn})U_{\rm Sn}^2-2x_{\rm Si}x_{\rm Sn}U_{\rm Si}U_{\rm Sn}.
\end{aligned} \tag{15}
$$

The first two terms are the variances of two binary alloys, Si in Ge and Sn in Ge. The third belongs to the ternary. It is there because a site taken by Si cannot also be taken by Sn, which makes the two indicators negatively correlated: from (5), $\langle\eta_{\rm Si}\eta_{\rm Sn}\rangle-x_{\rm Si}x_{\rm Sn}=-x_{\rm Si}x_{\rm Sn}$. If $U_{\rm Si}$ and $U_{\rm Sn}$ have opposite signs, the cross term raises the variance above the sum of the binaries; if they have the same sign, it lowers it.

Three limits confirm the structure.

- For $x_{\rm Sn}=0$, equation (15) reduces to $x_{\rm Si}(1-x_{\rm Si})U_{\rm Si}^2$, the binary result.
- For equal potentials of Si and Sn, $U_{\rm Si}=U_{\rm Sn}=U$, equation (13) gives $(x_{\rm Si}+x_{\rm Sn})x_{\rm Ge}U^2$. The electron cannot tell the two species apart, and they act as one solute of concentration $x_{\rm Si}+x_{\rm Sn}$.
- For small solute concentrations, $\sigma^2\approx x_{\rm Si}U_{\rm Si}^2+x_{\rm Sn}U_{\rm Sn}^2$. Each solute atom then scatters on its own, and the signs matter only in second order in the concentrations.

A third species need not increase the disorder. Replace Ge by Sn at fixed $x_{\rm Si}$ and differentiate (15):

$$
\left.\frac{\partial\sigma^2}{\partial x_{\rm Sn}}\right|_{x_{\rm Sn}=0}
=U_{\rm Sn}\,(U_{\rm Sn}-2x_{\rm Si}U_{\rm Si}). \tag{16}
$$

This is negative when $U_{\rm Sn}$ has the sign of $U_{\rm Si}$ and is smaller in magnitude than $2x_{\rm Si}|U_{\rm Si}|$. The added atoms then have potentials closer to the alloy mean, in the sense of (16), than the Ge atoms they replace. For opposite signs the derivative is positive.

### Numbers for a Ge-rich alloy

Take $x_{\rm Si}=0.075$, $x_{\rm Ge}=0.905$, $x_{\rm Sn}=0.020$, with model potentials $U_{\rm Si}=+0.6$ eV and $U_{\rm Sn}=-0.8$ eV. The potentials are round choices, neither measured nor computed for this alloy; their opposite signs make the cross term positive. The three parts of (13) are

$$
\begin{aligned}
\text{Si–Ge:}&\quad 0.067875\times(0.6\ \text{eV})^2=0.02444\ \text{eV}^2,\\
\text{Ge–Sn:}&\quad 0.018100\times(0.8\ \text{eV})^2=0.01158\ \text{eV}^2,\\
\text{Si–Sn:}&\quad 0.001500\times(1.4\ \text{eV})^2=0.00294\ \text{eV}^2.
\end{aligned} \tag{17}
$$

Their sum is $\sigma^2=0.03896$ eV², or $\sigma=0.197$ eV. The Si–Sn pair supplies 7.5 % of the variance although its concentration product is by far the smallest, because its potential difference is the largest and enters squared.

The two binary terms of (15) give 0.03752 eV², and the cross term adds 0.00144 eV², which restores the same total. Had $U_{\rm Sn}$ been $+0.8$ eV with all else unchanged, the cross term would have been subtracted and the variance would have been 0.03608 eV². The relative sign of the two potentials thus changes the variance by about 8 % of the smaller value in this dilute alloy.

### From one site to the whole crystal

Scattering depends on the deviations $\delta V_{\mathbf R}=V_{s(\mathbf R)}-\bar V$ on all sites together. By (3), the matrix element of the disorder between $\mathbf k$ and $\mathbf k'$ is

$$
M_{\mathbf q}=\frac1N\sum_{\mathbf R}\delta V_{\mathbf R}\,e^{i\mathbf q\cdot\mathbf R}, \tag{18}
$$

and its mean square is

$$
\langle|M_{\mathbf q}|^2\rangle=\frac1{N^2}\sum_{\mathbf R,\mathbf R'}\langle\delta V_{\mathbf R}\,\delta V_{\mathbf R'}\rangle\,e^{i\mathbf q\cdot(\mathbf R-\mathbf R')}. \tag{19}
$$

Here the randomness of the alloy enters as a further assumption. If the sites are occupied independently, then for $\mathbf R\ne\mathbf R'$ the mean of the product is the product of the means, which is zero. The $N$ diagonal terms each give $\sigma^2$, so

$$
\langle|M_{\mathbf q}|^2\rangle=\frac{\sigma^2}{N}\quad\text{for every }\mathbf q\text{ for which (3) holds}. \tag{20}
$$

Scattered waves from different atoms have no fixed phase relation on average, and their intensities add.

A real specimen has fixed numbers of atoms, which ties the sites together weakly. With $x_s$ equal to the actual fractions, $\sum_{\mathbf R'}\delta V_{\mathbf R'}=0$ in every arrangement. Multiply by $\delta V_{\mathbf R}$ and average. If all arrangements are equally likely, every pair of different sites has the same covariance $C$, and $\sigma^2+(N-1)C=0$, so $C=-\sigma^2/(N-1)$. For an allowed $\mathbf q$ that is neither zero nor a reciprocal-lattice vector, the sum of $e^{i\mathbf q\cdot(\mathbf R-\mathbf R')}$ over all pairs vanishes; its diagonal part is $N$, so its off-diagonal part is $-N$. Equation (19) then gives

$$
\langle|M_{\mathbf q}|^2\rangle=\frac{N\sigma^2-NC}{N^2}=\frac{\sigma^2}{N-1}. \tag{21}
$$

For a macroscopic crystal the difference from (20) is negligible.

Both results were tested on six sites by listing every arrangement. With the fractions and potentials above and independent sites, the $3^6=729$ weighted arrangements give a site variance of 0.038959 eV², no covariance between sites, and $\langle|M_q|^2\rangle=\sigma^2/6$ at all six wave numbers. With the counts fixed at one Si, three Ge and two Sn, the result at nonzero wave numbers is $\sigma^2/5$, where $\sigma^2$ is taken at those fractions.

## 2. Scattering rate, mobility and the limits of the model

### What is carried over

A site of the alloy holds species $s$ with probability $x_s$ and has the on-site potential $V_s$, defined for the band edge in question. The mean is $\bar V$, the deviation on site $\mathbf R$ is $\delta V_{\mathbf R}$, and the variance is the pair sum (12). For independent sites the disorder matrix element $M_{\mathbf q}$ between two states has the mean square $\sigma^2/N$ at every wave-vector difference $\mathbf q$ for which (3) holds, equation (20), where $N$ is the number of atoms. The example has $\sigma^2=0.03896$ eV² at $x_{\rm Si}=0.075$ and $x_{\rm Sn}=0.020$.

### The golden-rule rate

To leading order in the disorder, an electron leaves the state $\mathbf k$ of energy $E$ at the rate

$$
\frac1{\tau(E)}=\frac{2\pi}{\hbar}\sum_{\mathbf k'}\langle|M_{\mathbf k-\mathbf k'}|^2\rangle\,\delta(E_{\mathbf k'}-E)
=\frac{2\pi}{\hbar}\frac{\sigma^2}{N}\sum_{\mathbf k'}\delta(E_{\mathbf k'}-E). \tag{22}
$$

The sum counts final states per unit energy. The disorder potential does not act on the spin, so final states of one spin are counted, and for the moment those of one valley. With $g(E)$ the density of states per volume, spin and valley, and $\Omega$ the volume per atom, the crystal volume is $N\Omega$ and the sum equals $N\Omega\,g(E)$. The number of atoms cancels:

$$
\frac1{\tau(E)}=\frac{2\pi}{\hbar}\,\sigma^2\,\Omega\,g(E),\qquad \Omega=\frac{a^3}{8}. \tag{23}
$$

The cubic cell of the diamond lattice, of edge $a$, contains eight atoms, hence the 8.

Equation (23) was tested by following waves through a disordered lattice. A simple cubic lattice of $24^3$ sites with nearest-neighbour hopping energy $J$ was filled at random with three species of fractions 0.30, 0.45 and 0.25 and potentials $0.40J$, $0$ and $-0.45J$. Equation (12) gives

$$
\sigma^2=(0.0216+0.0228+0.0542)J^2=0.0986J^2. \tag{24}
$$

At the band centre there are $0.1426/J$ states per site, which takes the place of $\Omega g$, and the predicted rate is $2\pi\times0.0986\times0.1426=0.0883$ in units of $J/\hbar$. Plane waves with energies within $0.05J$ of the band centre were propagated in 16 random lattices. The average probability of remaining in the initial state fell between the times $4\hbar/J$ and $12\hbar/J$ at a rate of $0.0878J/\hbar$. The test demanded agreement within 10 %, to allow for finite sampling and for terms of higher order in the disorder. The two binary variances without the cross term would sum to $0.0716J^2$ and put the predicted rate 27 % too low, outside that margin.

The variance of the on-site potential has been found as a sum over pairs of species, and for independently occupied sites it gives the golden-rule rate (23) at which an electron leaves its state within one valley. It remains to show that this rate also relaxes the current, to obtain the mobility from it, and to examine the limits of the model.
